# Second-Order Froehlich Polaron Dispersion Near the Phonon-Emission Threshold: a program that tests the result

```python
"""Second-order Rayleigh-Schroedinger (RS) dispersion of the Froehlich polaron.

Result under test, for 0 <= q < 1:
    E(q) = q**2 - alpha*arcsin(q)/q,
energies in units of the phonon energy, q = p/sqrt(2 m hbar omega).
The slope tends to -alpha/s with s = sqrt(1-q**2), and the fourth-order energy
tends to c*alpha**2/s with c = (pi/2-1)/2, so the expansion fails at q = 1.
Other symbols: k phonon momentum, mu cosine of its angle to p, gap = phonon
energy in a denominator, P momentum of the electron after emission.
IWB = improved Wigner-Brillouin theory (emission edge placed at 1-alpha).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

pi = np.pi


# ---------- formulas under test (per power of alpha) ----------
def shift_formula(q, gap=1.0):
    return -np.arcsin(min(1.0, q / np.sqrt(gap))) / q


def shift_slope_formula(q):
    return -(1 / (q * np.sqrt(1 - q * q)) - np.arcsin(q) / q**2)


# ---------- definition: double integral over phonon momentum ----------
def phonon_sum(q, gap=1.0, power=1, kmin=0.0):
    value, _ = dblquad(lambda k, mu: (gap + k * k - 2 * k * q * mu) ** (-power),
                       -1, 1, kmin, np.inf, epsabs=1e-10, epsrel=1e-10)
    return value / pi


for q, gap in [(0.3, 1.0), (0.8, 1.0), (0.95, 1.0), (0.9, 1.7)]:
    assert abs(-phonon_sum(q, gap) - shift_formula(q, gap)) < 1e-7
for q in (0.3, 0.8):
    assert abs(phonon_sum(q, power=2) - 0.5 / np.sqrt(1 - q * q)) < 1e-7
h = 1e-3
slope_numeric = -(phonon_sum(0.6 + h) - phonon_sum(0.6 - h)) / (2 * h)
assert abs(slope_numeric - shift_slope_formula(0.6)) < 1e-5
curvature = (phonon_sum(0.05) - phonon_sum(0.0)) / 0.05**2
assert abs(curvature - 1 / 6) < 3e-4      # next series term is 3*q**2/40


# ---------- same sums as integrals over the final electron momentum P ----------
def electron_sum(f, s):
    q = np.sqrt(1 - s * s)

    def integrand(P):
        return P * np.log1p(2 * min(P, q) / abs(P - q)) * f(P)

    edges = [0.0, min(s, q / 4), min(10 * s, q / 2), q, 2.0, np.inf]
    total = sum(quad(integrand, a, b, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return total / (pi * q)


def second_order(s):
    return -electron_sum(lambda P: 1 / (P * P + s * s), s)


def nested_sum(s):
    # self-energy of the recoiling electron while one phonon is present
    def inner(P):
        return np.arcsin(P / np.sqrt(P * P + 1 + s * s)) / P
    return electron_sum(lambda P: inner(P) / (P * P + s * s) ** 2, s)


def fourth_singular(s):
    # fourth-order coefficient without the bounded crossed sum
    weight = electron_sum(lambda P: (P * P + s * s) ** -2, s)
    return -second_order(s) * weight - nested_sum(s)


def q_derivative(function, s, rel=0.01):
    a, b = s * (1 - rel), s * (1 + rel)
    return (function(a) - function(b)) / (np.sqrt(1 - a * a) - np.sqrt(1 - b * b))


slope_scaled = {s: s * q_derivative(second_order, s) for s in (0.02, 0.005)}
assert abs(slope_scaled[0.005] + 1) < 0.012
assert abs(slope_scaled[0.005] + 1) < 0.5 * abs(slope_scaled[0.02] + 1)
c = (pi / 2 - 1) / 2
fourth_scaled = {s: s * fourth_singular(s) for s in (0.03, 0.01, 0.003)}
assert abs(fourth_scaled[0.003] - c) < 0.006
assert abs(fourth_scaled[0.003] - c) < 0.5 * abs(fourth_scaled[0.01] - c)
fourth_slope_scaled = 0.02**3 * q_derivative(fourth_singular, 0.02)
assert abs(fourth_slope_scaled / c - 1) < 0.02


# ---------- fourth-order formula against exact diagonalization, two modes ----------
Q, modes, weights = 0.3, np.array([0.7, -0.4]), np.array([1.0, 0.6])
basis = [(i, j) for i in range(6) for j in range(6) if i + j <= 5]
place = {state: i for i, state in enumerate(basis)}
H0 = np.diag([(Q - np.dot(modes, n)) ** 2 + sum(n) for n in basis])
W = np.zeros_like(H0)
for n in basis:
    for m in range(2):
        up = (n[0] + (m == 0), n[1] + (m == 1))
        if up in place:
            W[place[n], place[up]] = W[place[up], place[n]] = weights[m] * np.sqrt(up[m])
g2 = np.array([0.02, 0.04, 0.06, 0.08, 0.10]) ** 2
ratio = [(np.linalg.eigvalsh(H0 + np.sqrt(u) * W)[0] - Q * Q) / u for u in g2]
poly = np.polyfit(g2, ratio, 4)
D1 = (Q - modes) ** 2 + 1 - Q * Q
v2 = weights**2
e2_model = -np.sum(v2 / D1)
e4_model = -e2_model * np.sum(v2 / D1**2)
for a in range(2):
    for b in range(2):
        D2 = (Q - modes[a] - modes[b]) ** 2 + 2 - Q * Q
        e4_model -= v2[a] * v2[b] / D2 * (1 / D1[a]**2 + 1 / (D1[a] * D1[b]))
assert abs(poly[-1] - e2_model) < 1e-6
assert abs(poly[-2] - e4_model) < 1e-4

# ---------- complete fourth-order coefficient at rest ----------
nodes, gw = np.polynomial.legendre.leggauss(600)
K = np.tan(pi / 4 * (nodes + 1))
gw = gw * pi / 4
KK = np.outer(K, K)
crossed = 2 / pi**2 * gw @ (np.log1p(4 * KK / (2 + (K[:, None] - K) ** 2)) / (2 * KK)) @ gw
nested_rest = 2 / pi * np.sum(gw / (1 + K * K) * np.arcsin(K / np.sqrt(2 + K * K)) / K)
fourth_rest = 0.5 - nested_rest - crossed
closed_rest = -(2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2) - 1 / np.sqrt(2))
assert abs(fourth_rest - closed_rest) < 1e-5


# ---------- improved Wigner-Brillouin energy ----------
def iwb_energy(q, alpha):
    def residual(x):
        return x - alpha * shift_formula(q, max(1 - alpha - x, q * q))
    x = brentq(residual, -3.0, 1 - alpha - q * q, xtol=1e-18, rtol=1e-15)
    return q * q + x


def iwb_slope(q, alpha, step=1e-5):
    return (iwb_energy(q + step, alpha) - iwb_energy(q - step, alpha)) / (2 * step)


tiny, s_test = 1e-6, 0.02
q_test = np.sqrt(1 - s_test**2)
second_coefficient = (iwb_energy(q_test, tiny) - q_test**2
                      - tiny * shift_formula(q_test)) / tiny**2
assert abs(s_test * second_coefficient - c) < 0.02


# ---------- turning point of the RS curve ----------
def turning_s(alpha):
    return brentq(lambda s: 2 * np.sqrt(1 - s * s)
                  + alpha * shift_slope_formula(np.sqrt(1 - s * s)), 1e-6, 0.4)


assert abs(turning_s(1e-3) / 0.5e-3 - 1) < 2e-3

# ---------- example: rough GaAs-like conduction electron ----------
mass_ratio, phonon_meV, eps_inf, eps_static = 0.067, 36.0, 10.9, 12.9
gap_eV, lattice_nm, lifetime_ps, density_cm3 = 1.5, 0.565, 7.0, 1e15
e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
mass = mass_ratio * const.m_e
Eph = phonon_meV * 1e-3 * e
contrast = 1 / eps_inf - 1 / eps_static
alpha = e**2 / (4 * pi * eps0 * hbar) * contrast * np.sqrt(mass / (2 * Eph))
k0 = np.sqrt(2 * mass * Eph) / hbar
v0 = hbar * k0 / mass * 100

# SI evaluation with the dielectric form of the coupling
q_si = 0.7
si_integral, _ = dblquad(
    lambda t, mu: k0 / (Eph + (hbar * k0 * t) ** 2 / (2 * mass)
                        - hbar**2 * k0**2 * t * q_si * mu / mass) * Eph / k0,
    -1, 1, 0, np.inf)
si_shift = -e**2 * contrast / (2 * eps0) / (4 * pi**2) * k0 * si_integral
assert abs(si_shift / (alpha * Eph * shift_formula(q_si)) - 1) < 1e-6

s_turn = turning_s(alpha)
q_turn = np.sqrt(1 - s_turn**2)
s_fail = np.sqrt(c * alpha)
q_fail = np.sqrt(1 - s_fail**2)
slope_ratio = alpha * q_derivative(fourth_singular, s_fail) / abs(
    q_derivative(second_order, s_fail))
assert 0.5 < slope_ratio < 2 and q_fail < q_turn
assert min(iwb_slope(q, alpha) for q in np.linspace(0.05, 1, 39)) > 0

# neglected effects
a_np = (1 - mass_ratio) ** 2 / (gap_eV * 1000)
kinetic_np = (np.sqrt(1 + 4 * a_np * phonon_meV) - 1) / (2 * a_np)
threshold_np = np.sqrt(1 + a_np * phonon_meV) - 1


def occupation(T):
    return 1 / np.expm1(Eph / (const.k * T))


absorb = 2 * np.arcsinh(1.0)
P_final = np.sqrt(2.0)
absorb_numeric = P_final * quad(lambda mu: 1 / (3 - 2 * P_final * mu), -1, 1)[0]
assert abs(absorb - absorb_numeric) < 1e-9
zone_k = 2 * pi / (lattice_nm * 1e-9)
tails = [alpha * phonon_meV * phonon_sum(1.0, kmin=f * zone_k / k0) for f in (1, 2)]
plasmon = hbar * np.sqrt(density_cm3 * 1e6 * e**2 / (eps0 * eps_inf * mass)) / e * 1e3

print("TESTS (dimensionless, per power of alpha)")
print(f"shift at q=0.8: integral {-phonon_sum(0.8):.6f}, formula {shift_formula(0.8):.6f}")
for s, value in slope_scaled.items():
    print(f"s*(slope of 2nd-order shift), s={s}: {value:.4f} (limit -1)")
for s, value in fourth_scaled.items():
    print(f"s*(4th order without crossed sum), s={s}: {value:.4f}")
print(f"limit c = (pi/2-1)/2: {c:.4f}")
print(f"s^3*(4th-order slope), s=0.02: {fourth_slope_scaled:.4f}")
print(f"complete 4th-order coefficient at q=0: {fourth_rest:.5f}")
print(f"two-mode 4th order: diagonalized {poly[-2]:.5f}, formula {e4_model:.5f}")
print("INPUTS (rough GaAs-like values)")
print(f"mass {mass_ratio} m_e, phonon {phonon_meV} meV")
print(f"dielectric constants: high-frequency {eps_inf}, static {eps_static}")
print(f"band gap {gap_eV} eV, lattice constant {lattice_nm} nm")
print(f"phonon lifetime {lifetime_ps} ps, electron density {density_cm3:.0e} cm^-3")
print("RESULTS")
print(f"alpha: {alpha:.4f}")
print(f"threshold wave number k0: {k0 * 1e-9:.4f} nm^-1")
print(f"bare velocity at threshold: {v0:.3e} cm/s")
print(f"shift at rest: {-alpha * phonon_meV:.3f} meV")
print(f"polaron mass ratio m*/m: {1 / (1 - alpha / 6):.4f}")
print("q | E_RS meV | v_RS cm/s | E_IWB meV | v_IWB cm/s")
for q in (0.5, 0.9, 0.99, 0.999, 0.9999, 0.99999):
    e_rs = phonon_meV * (q * q + alpha * shift_formula(q))
    v_rs = v0 / 2 * (2 * q + alpha * shift_slope_formula(q))
    print(f"{q} | {e_rs:.3f} | {v_rs:.3e} | {phonon_meV * iwb_energy(q, alpha):.3f}"
          f" | {v0 / 2 * iwb_slope(q, alpha):.3e}")
print(f"E_RS at q=1: {phonon_meV * (1 - pi * alpha / 2):.3f} meV")
print(f"emission edge, phonon + shifted rest energy: {phonon_meV * (1 - alpha):.3f} meV")
print(f"E_IWB at q=1: {phonon_meV * iwb_energy(1.0, alpha):.3f} meV")
print(f"v_IWB at q=1: {v0 / 2 * iwb_slope(1.0, alpha):.3e} cm/s")
print(f"RS turning point: q = {q_turn:.6f}, s = {s_turn:.5f}, alpha/2 = {alpha / 2:.5f}")
print(f"phonon weight N at turning point: {alpha / (2 * s_turn):.3f}")
print(f"turning point below threshold (kinetic): {s_turn**2 * phonon_meV:.4f} meV")
print(f"failure estimate 1-q^2 = c*alpha: {c * alpha:.5f}, q = {q_fail:.5f}")
print(f"failure region below threshold (kinetic): {c * alpha * phonon_meV:.3f} meV")
print(f"4th/2nd-order slope size there, no crossed sum: {slope_ratio:.2f}")
print("NEGLECTED EFFECTS")
print(f"nonparabolic kinetic-energy change at k0: {kinetic_np - phonon_meV:.3f} meV")
print(f"nonparabolic rise of threshold wave number: {100 * threshold_np:.2f} %")
for T in (77, 300):
    n = occupation(T)
    print(f"{T} K: phonon number {n:.4f}, absorption width at q=1 "
          f"{alpha * n * absorb * phonon_meV:.3f} meV")
print(f"phonon lifetime width: {hbar / (lifetime_ps * 1e-12) / e * 1e3:.3f} meV")
print(f"cutoff 2pi/a: {zone_k * 1e-9:.2f} nm^-1; energy rise at q=1: {tails[0]:.4f} meV")
print(f"same with doubled cutoff: {tails[1]:.4f} meV")
print(f"plasmon energy with high-frequency screening only (too high; static screening applies): {plasmon:.2f} meV")
print("success")
```

It prints:

```
TESTS (dimensionless, per power of alpha)
shift at q=0.8: integral -1.159119, formula -1.159119
s*(slope of 2nd-order shift), s=0.02: -0.9692 (limit -1)
s*(slope of 2nd-order shift), s=0.005: -0.9922 (limit -1)
s*(4th order without crossed sum), s=0.03: 0.2799
s*(4th order without crossed sum), s=0.01: 0.2835
s*(4th order without crossed sum), s=0.003: 0.2848
limit c = (pi/2-1)/2: 0.2854
s^3*(4th-order slope), s=0.02: 0.2853
complete 4th-order coefficient at q=0: -0.01592
two-mode 4th order: diagonalized 0.14507, formula 0.14507
INPUTS (rough GaAs-like values)
mass 0.067 m_e, phonon 36.0 meV
dielectric constants: high-frequency 10.9, static 12.9
band gap 1.5 eV, lattice constant 0.565 nm
phonon lifetime 7.0 ps, electron density 1e+15 cm^-3
RESULTS
alpha: 0.0716
threshold wave number k0: 0.2516 nm^-1
bare velocity at threshold: 4.347e+07 cm/s
shift at rest: -2.577 meV
polaron mass ratio m*/m: 1.0121
q | E_RS meV | v_RS cm/s | E_IWB meV | v_IWB cm/s
0.5 | 6.302 | 2.140e+07 | 6.307 | 2.142e+07
0.9 | 25.954 | 3.731e+07 | 26.001 | 3.756e+07
0.99 | 31.564 | 3.417e+07 | 31.753 | 3.861e+07
0.999 | 31.992 | 1.098e+07 | 32.323 | 3.782e+07
0.9999 | 31.981 | -6.414e+07 | 32.380 | 3.769e+07
0.99999 | 31.963 | -3.020e+08 | 32.385 | 3.768e+07
E_RS at q=1: 31.953 meV
emission edge, phonon + shifted rest energy: 33.423 meV
E_IWB at q=1: 32.386 meV
v_IWB at q=1: 3.768e+07 cm/s
RS turning point: q = 0.999423, s = 0.03396, alpha/2 = 0.03579
phonon weight N at turning point: 1.054
turning point below threshold (kinetic): 0.0415 meV
failure estimate 1-q^2 = c*alpha: 0.02043, q = 0.98973
failure region below threshold (kinetic): 0.735 meV
4th/2nd-order slope size there, no crossed sum: 1.22
NEGLECTED EFFECTS
nonparabolic kinetic-energy change at k0: -0.722 meV
nonparabolic rise of threshold wave number: 1.04 %
77 K: phonon number 0.0044, absorption width at q=1 0.020 meV
300 K: phonon number 0.3306, absorption width at q=1 1.501 meV
phonon lifetime width: 0.094 meV
cutoff 2pi/a: 11.12 nm^-1; energy rise at q=1: 0.0371 meV
same with doubled cutoff: 0.0186 meV
plasmon energy with high-frequency screening only (too high; static screening applies): 1.37 meV
success
```
